# Diffusion modes of a silicide film with an enriching interface: a program that tests the result

```python
# Result under test: dopant diffusing in a film 0<x<L with a sealed top (x=0)
# and an interface layer holding N = s*c(L) atoms per area has decaying modes
# cos(k x) exp(-D k^2 t) with tan(k L) = -s k, plus one stationary mode k=0.
# c: density in film, D: diffusivity, s: enrichment length, Q: retained dose.
# Internal units: nm, s, eV; areal densities in nm^-2 (1 nm^-2 = 1e14 cm^-2).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, jn_zeros
from scipy.stats import norm as normal

L, s, D = 20.0, 30.0, 10.0
Q, depth, straggle = 1.0, 8.0, 4.0
T, anneal = 873.0, 30.0
kT = const.k * T / const.e


def wave_numbers(count, length, enrich):
    """Roots of tan(k length) = -enrich k by a contracting iteration."""
    n_pi = np.pi * np.arange(1, count + 1)
    x = n_pi.copy()
    for _ in range(60):
        x = n_pi - np.arctan(enrich * x / length)
    return x / length


def mode_norm(k, enrich):
    return L / 2 + enrich / (2 * (1 + (enrich * k) ** 2))


def chain(capacity, conductance, leak_first=0.0, leak_last=0.0):
    """Symmetrised rate matrix of boxes exchanging atoms with neighbours."""
    out = np.zeros(len(capacity))
    out[:-1] += conductance
    out[1:] += conductance
    out[0] += leak_first
    out[-1] += leak_last
    off = -conductance / np.sqrt(capacity[:-1] * capacity[1:])
    return out / capacity, off


def film_boxes(enrich, cells, exchange=None):
    """Finite-volume film; interface joined to last box or a box of its own."""
    dx = L / cells
    capacity = np.full(cells + 1, dx)
    capacity[[0, -1]] = dx / 2
    conductance = np.full(cells, D / dx)
    if exchange is None:
        capacity[-1] += enrich
    else:
        capacity = np.append(capacity, enrich)
        conductance = np.append(conductance, exchange)
    return capacity, conductance


# Eigenvalues from the box balance, including the stationary mode
worst_rate = 0.0
for enrich in (3.0, 30.0, 300.0):
    diag, off = chain(*film_boxes(enrich, 800))
    rates = eigh_tridiagonal(diag, off, eigvals_only=True,
                             select='i', select_range=(0, 5))
    predicted = D * wave_numbers(5, L, enrich) ** 2
    assert abs(rates[0]) < 1e-8
    error = np.max(np.abs(rates[1:] / predicted - 1))
    worst_rate = max(worst_rate, error)
    assert error < 1e-4  # second-order grid error

# All complex zeros inside a circle: 5 positive, 5 negative, one at zero
circle = 5 * np.pi * np.exp(1j * np.linspace(0, 2 * np.pi, 20001))
values = np.sin(circle) + s / L * circle * np.cos(circle)
phase = np.unwrap(np.angle(values))
zeros_inside = int(round((phase[-1] - phase[0]) / (2 * np.pi)))
assert zeros_inside == 11

# Weighted orthogonality and norms by quadrature
nodes, weights = np.polynomial.legendre.leggauss(300)
x = L * (nodes + 1) / 2
w = L * weights / 2
k = wave_numbers(80, L, s)
k_few = np.append(0.0, k[:6])
modes = np.cos(np.outer(k_few, x))
ends = np.cos(k_few * L)
film_overlap = (modes * w) @ modes.T
overlap = film_overlap + s * np.outer(ends, ends)
expected = np.diag(np.append(L + s, mode_norm(k[:6], s)))
assert np.max(np.abs(overlap - expected)) < 1e-9
assert abs(film_overlap[0, 1]) > 1.0  # film integral alone fails

# Completeness: a state lying wholly in the interface layer
k_many = wave_numbers(20000, L, s)
parseval = s * (1 / (L + s)
                + np.sum(np.cos(k_many * L) ** 2 / mode_norm(k_many, s)))
assert abs(parseval - 1) < 2e-5  # truncated tail of the sum

# Limits of weak and strong enrichment, tested by the order of their error


def weak_error(b):
    return abs(wave_numbers(1, 1.0, b)[0] - np.pi / (1 + b))


def strong_error(b):
    return abs(wave_numbers(1, 1.0, b)[0] - np.pi / 2 - 2 / (np.pi * b))


assert 7.5 < weak_error(0.01) / weak_error(0.005) < 8.5
assert 3.8 < strong_error(100.0) / strong_error(200.0) < 4.2

# Implant profile, normalised to the dose retained in the film


def gaussian(position):
    return np.exp(-0.5 * ((position - depth) / straggle) ** 2)


scale = Q / np.sum(w * gaussian(x))
amplitude = (np.cos(np.outer(k, x)) @ (w * scale * gaussian(x))
             / mode_norm(k, s))


def share(t, modes_used=80):
    """Fraction of the dose held by the interface at time t."""
    m = slice(0, modes_used)
    decay = np.exp(-D * k[m] ** 2 * t)
    return s / (L + s) + s / Q * np.sum(
        amplitude[m] * np.cos(k[m] * L) * decay)


def box_evolution(times, top_velocity=0.0):
    """Interface share and remaining dose from the box balance."""
    cells = 400
    capacity, conductance = film_boxes(s, cells)
    diag, off = chain(capacity, conductance, leak_first=top_velocity)
    rate, vec = eigh_tridiagonal(diag, off)
    content = scale * gaussian(np.linspace(0, L, cells + 1)) * L / cells
    content[[0, -1]] /= 2
    start = vec.T @ (content / np.sqrt(capacity))
    result = []
    for t in times:
        density = vec @ (np.exp(-rate * t) * start) / np.sqrt(capacity)
        result.append((s * density[-1] / Q, capacity @ density / Q))
    return np.array(result)


times = np.array([2.0, 5.0, 10.0, 30.0, 60.0])
series = np.array([share(t) for t in times])
boxes = box_evolution(times)
series_error = np.max(np.abs(series - boxes[:, 0]))
assert series_error < 2e-4
final_share = s / (L + s)
time_95 = brentq(lambda t: share(t) - 0.95 * final_share, 2.0, 300.0)
tau = 1 / (D * k ** 2)

# Neglected: site saturation and ionised dopant in the layer.
# The charge is a smooth sheet; discrete ions with image charges avoid one
# another, which weakens the repulsion and raises the share at full ionisation.
lattice = 0.543
sites = 2 / lattice ** 2
gap = 0.5
permittivity = 11.7 * const.epsilon_0
volt_per_density = const.e * 1e18 * gap * 1e-9 / permittivity


def equilibrium(filling, repulsion):
    """Share at equal chemical potential; filling = Q/sites."""
    def difference(y):
        return (np.log(y / s) - np.log(1 - filling * y) + repulsion * y
                - np.log((1 - y) / L))
    return brentq(difference, 1e-9, 1 - 1e-9)


def free_energy(y, filling, repulsion):
    free = 1 - filling * y
    return (y * np.log(y / s) - y + (free * np.log(free) + filling * y)
            / filling + repulsion * y ** 2 / 2
            + (1 - y) * np.log((1 - y) / L) - (1 - y))


filling = Q / sites
repulsion_full = Q * volt_per_density / kT
for strength in (0.0, 0.01 * repulsion_full, repulsion_full):
    lowest = minimize_scalar(free_energy, bounds=(1e-6, 1 - 1e-6),
                             args=(filling, strength), method='bounded',
                             options={'xatol': 1e-10})
    assert abs(lowest.x - equilibrium(filling, strength)) < 1e-5
share_saturated = equilibrium(filling, 0.0)
share_ion_10 = equilibrium(0.0, 0.01 * repulsion_full)
share_ion_full = equilibrium(0.0, repulsion_full)
c_sat = Q * (1 - share_saturated) / L


def site_limited(c):
    return s * c / (1 + s * c / sites)


s_local = s * (1 - share_saturated * filling) ** 2
slope = (site_limited(c_sat + 1e-5) - site_limited(c_sat - 1e-5)) / 2e-5
assert abs(slope / s_local - 1) < 1e-6
tau_saturated = 1 / (D * wave_numbers(1, L, s_local)[0] ** 2)

# Neglected: finite exchange velocity, one jump of 0.3 nm at the film rate
jump = 0.3
exchange = D / jump


def exchange_condition(q):
    return (np.sin(q * L) * (1 - s * D * q ** 2 / exchange)
            + s * q * np.cos(q * L))


k_exchange = brentq(exchange_condition, 1e-3, k[0])
diag, off = chain(*film_boxes(s, 800, exchange))
rates = eigh_tridiagonal(diag, off, eigvals_only=True,
                         select='i', select_range=(0, 1))
assert abs(rates[1] / (D * k_exchange ** 2) - 1) < 1e-4
tau_exchange = 1 / (D * k_exchange ** 2)

# Neglected: escape into silicon from a layer of given width.
# The continuum formula is far too high here: the diffusion length, about
# 0.004 nm, is well below the 0.14 nm spacing of the atomic planes.
layer = 1.0
D_silicon = 1.0 * np.exp(-3.5 / kT)  # cm^2/s
spread = np.sqrt(D_silicon * 1e14 * anneal)
escaped = 2 * spread / np.sqrt(np.pi) / layer
assert abs(quad(lambda z: erfc(z / 2), 0, np.inf)[0]
           - 2 / np.sqrt(np.pi)) < 1e-8

# Neglected: implant tail, top leakage, temperature error, roughness, grains
tail = (normal.sf((L - depth) / straggle)
        / (normal.cdf((L - depth) / straggle) - normal.cdf(-depth / straggle)))
top_exposure = (Q / (L + s) * anneal
                + np.sum(amplitude * tau * (1 - np.exp(-anneal / tau))))
top_velocity = 0.01 * Q / top_exposure
top_loss = 1 - box_evolution([anneal], top_velocity)[0, 1]
assert abs(top_loss - 0.01) < 2e-4  # second order in the small loss
D_factor = np.exp(2.0 / kT * (1 - T / (T + 10)))
tau_thick = 1 / (D * wave_numbers(1, 1.1 * L, s)[0] ** 2)
radius = 20.0
tau_grain = radius ** 2 / (D * jn_zeros(0, 1)[0] ** 2)
dr = radius / 400
edges = dr * np.arange(401)
middles = edges[:-1] + dr / 2
diag, off = chain(middles * dr, D * edges[1:-1] / dr,
                  leak_last=2 * D * radius / dr)
slow = eigh_tridiagonal(diag, off, eigvals_only=True,
                        select='i', select_range=(0, 0))[0]
assert abs(slow * tau_grain - 1) < 1e-3

print(f"film thickness L = {L:.0f} nm; enrichment length s = {s:.0f} nm")
print(f"diffusivity D = {D * 1e-14:.1e} cm2/s = {D:.0f} nm2/s")
print(f"retained dose Q = {Q * 1e14:.1e} cm^-2")
print(f"implant depth = {depth:.0f} nm; straggle = {straggle:.0f} nm")
print(f"anneal: {T:.0f} K, {anneal:.0f} s; kT = {kT:.4f} eV")
for n in range(3):
    print(f"mode {n + 1}: kL = {k[n] * L:.4f}, k = {k[n]:.5f} nm^-1, "
          f"decay time = {tau[n]:.3f} s")
print(f"slowest time for s=0: {L**2 / (np.pi**2 * D):.3f} s")
print(f"slowest time for s=infinity: {4 * L**2 / (np.pi**2 * D):.3f} s")
print(f"final interface share = {final_share:.4f}")
print(f"final interface density = {final_share * Q * 1e14:.2e} cm^-2")
print(f"final film density = {Q / (L + s) * 1e21:.2e} cm^-3")
for t, a, b in zip(times, series, boxes[:, 0]):
    print(f"share at {t:.0f} s: series {a:.4f}, box balance {b:.4f}")
print(f"share at 10 s from slowest mode only = {share(10.0, 1):.4f}")
print(f"time to 95% of final share = {time_95:.2f} s")
print(f"largest relative rate error against boxes = {worst_rate:.1e}")
print(f"complex zeros in circle of radius 5 pi = {zeros_inside}")
print(f"completeness sum (should be 1) = {parseval:.6f}")
print(f"film-only overlap of modes 0 and 1 = {film_overlap[0, 1]:.3f} nm")
print(f"interface sites = {sites * 1e14:.2e} cm^-2")
print(f"final share with site saturation = {share_saturated:.4f}")
print(f"slowest time with site saturation = {tau_saturated:.3f} s")
print(f"ion-to-metal distance = {gap:.1f} nm; silicon permittivity = 11.7")
print(f"potential, all ionised, linear share = "
      f"{final_share * Q * volt_per_density:.3f} V")
print(f"field, 10% ionised, linear share = "
      f"{0.1 * final_share * Q * volt_per_density / gap * 10:.2f} MV/cm")
print(f"final share, 10% ionised, smooth charge sheet = {share_ion_10:.4f}")
print(f"final share, all ionised, smooth charge sheet = {share_ion_full:.4f}")
print(f"exchange velocity (0.3 nm jump) = {exchange:.1f} nm/s")
print(f"slowest time with finite exchange = {tau_exchange:.3f} s")
print(f"silicon diffusivity (1 cm2/s, 3.5 eV) = {D_silicon:.1e} cm2/s")
print(f"escape from {layer:.0f} nm layer into silicon, continuum formula (far too high) = {100 * escaped:.2f} %")
print(f"implant tail beyond film / retained dose = {100 * tail:.2f} %")
print(f"top velocity for 1% loss in anneal = {top_velocity:.4f} nm/s")
print(f"box-balance loss at that velocity = {100 * top_loss:.3f} %")
print(f"D factor for +10 K (2 eV activation) = {D_factor:.3f}")
print(f"slowest time for 10% thicker film = {tau_thick:.3f} s")
print(f"slowest time of grain, fixed rim density, radius {radius:.0f} nm = {tau_grain:.2f} s")
print("done: every assertion held")
```

Running it gives:

```
film thickness L = 20 nm; enrichment length s = 30 nm
diffusivity D = 1.0e-13 cm2/s = 10 nm2/s
retained dose Q = 1.0e+14 cm^-2
implant depth = 8 nm; straggle = 4 nm
anneal: 873 K, 30 s; kT = 0.0752 eV
mode 1: kL = 1.9071, k = 0.09535 nm^-1, decay time = 10.998 s
mode 2: kL = 4.8490, k = 0.24245 nm^-1, decay time = 1.701 s
mode 3: kL = 7.9378, k = 0.39689 nm^-1, decay time = 0.635 s
slowest time for s=0: 4.053 s
slowest time for s=infinity: 16.211 s
final interface share = 0.6000
final interface density = 6.00e+13 cm^-2
final film density = 2.00e+19 cm^-3
share at 2 s: series 0.0995, box balance 0.0995
share at 5 s: series 0.2348, box balance 0.2348
share at 10 s: series 0.3713, box balance 0.3713
share at 30 s: series 0.5629, box balance 0.5629
share at 60 s: series 0.5976, box balance 0.5976
share at 10 s from slowest mode only = 0.3715
time to 95% of final share = 32.33 s
largest relative rate error against boxes = 2.9e-05
complex zeros in circle of radius 5 pi = 11
completeness sum (should be 1) = 0.999993
film-only overlap of modes 0 and 1 = 9.900 nm
interface sites = 6.78e+14 cm^-2
final share with site saturation = 0.5784
slowest time with site saturation = 10.440 s
ion-to-metal distance = 0.5 nm; silicon permittivity = 11.7
potential, all ionised, linear share = 0.464 V
field, 10% ionised, linear share = 0.93 MV/cm
final share, 10% ionised, smooth charge sheet = 0.5855
final share, all ionised, smooth charge sheet = 0.1842
exchange velocity (0.3 nm jump) = 33.3 nm/s
slowest time with finite exchange = 11.253 s
silicon diffusivity (1 cm2/s, 3.5 eV) = 6.2e-21 cm2/s
escape from 1 nm layer into silicon, continuum formula (far too high) = 0.49 %
implant tail beyond film / retained dose = 0.14 %
top velocity for 1% loss in anneal = 0.0089 nm/s
box-balance loss at that velocity = 0.988 %
D factor for +10 K (2 eV activation) = 1.351
slowest time for 10% thicker film = 12.949 s
slowest time of grain, fixed rim density, radius 20 nm = 6.92 s
done: every assertion held
```
